**Surface recombination length from two interstitial supersaturations**

The program tests the formula $L=(s_1x_2-s_2x_1)/(s_2-s_1)$, where $L=D_I/k$ is the ratio of interstitial diffusivity to surface recombination velocity and $s_1,s_2$ are the steady excess supersaturations at depths $x_1,x_2$. Finite-volume solutions with a buried source assert that the formula recovers three different chosen lengths, and that it overestimates $L$ for a source that extends from 200 to 450 nm. Random capture and migration events assert that a marker keeps its mean depth and broadens according to the local total supersaturation. Further assertions cover the error interval, a uniform bulk sink, coupled vacancy transport and the start-up transient. For excesses of 20 and 40 at 100 and 300 nm the output gives $L=100$ nm, or 90 nm if the readings are total ratios. Independent 10% errors in the readings give a one-sigma interval of about 53 to 172 nm. A bulk sink of length 1000 nm changes the inferred length to 108 nm, and vacancies with a transport ratio of 1 change it to 109 nm if mutual recombination is fast and both species have the same surface length. For an effective diffusivity of 1000 nm²/s and a layer that starts without excess, ten-minute time averages that include the start-up give an apparent 87 nm for a true length of 100 nm.

## Numerical verification

```python
"""
Result under test: in a source-free layer next to a surface, the steady excess
interstitial supersaturation s = C/C* - 1 is s0*(1 + x/L), L = D/k, so that two
marker readings s1, s2 at depths x1, x2 give
    L = (s1*x2 - s2*x1)/(s2 - s1).
D: interstitial diffusivity, k: surface recombination velocity, S = 1 + s.
Lengths are in nm and times in s. The program also tests what a dopant marker
records and sizes measurement errors, bulk sinks, vacancies and start-up.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.stats import norm

x1, x2 = 100.0, 300.0
s1, s2 = 20.0, 40.0
D_eff = 1000.0            # chosen effective interstitial diffusivity, nm^2/s
source_depth = 400.0
anneal_time = 600.0
temperature = 1073.15
prefactor_cm2 = 1.0       # rough boron diffusion prefactor, cm^2/s
barrier_eV = 3.5          # rough boron diffusion barrier, eV
sink_length = 1000.0
rho = 1.0                 # rough vacancy/interstitial transport ratio
relative_error = 0.10


def infer_length(a, b):
    return (a * x2 - b * x1) / (b - a)


def infer_length_with_sink(a, b, kappa):
    """Surface length when s'' = kappa*s, for kappa > 0."""
    q = np.sqrt(kappa)
    r = b / a
    numerator = (np.sinh(q * x2) - r * np.sinh(q * x1)) / q
    return numerator / (r * np.cosh(q * x1) - np.cosh(q * x2))


def steady_excess(x, D, k, source, sink_rate):
    """Finite-volume steady state; surface loss at left, zero excess at right."""
    h = x[1] - x[0]
    n = len(x)
    bands = np.zeros((3, n))
    bands[0, 1:] = D / h**2
    bands[0, 1] = 2 * D / h**2
    bands[1] = -2 * D / h**2 - sink_rate
    bands[1, 0] -= 2 * k / h
    bands[2, :-1] = D / h**2
    bands[2, n - 2] = 0.0
    bands[1, -1] = 1.0
    rhs = -source.copy()
    rhs[-1] = 0.0
    return solve_banded((1, 1), bands, rhs)


# Basic inference from the readings
L = infer_length(s1, s2)
slope = (s2 - s1) / (x2 - x1)
s_surface = s1 - slope * x1
L_if_total = infer_length(s1 - 1, s2 - 1)
k_eff = D_eff / L

# Buried source, with sinks only below it: the chosen length must be recovered
x = np.arange(0.0, 1501.0, 1.0)
i1, i2, imid = int(x1), int(x2), int((x1 + x2) / 2)
buried = np.where((x >= 380) & (x <= 420), 1.0, 0.0)
deep_sink = np.where(x > 500, D_eff / 300.0**2, 0.0)
for true_length in (30.0, 100.0, 250.0):
    profile = steady_excess(x, D_eff, D_eff / true_length, buried, deep_sink)
    assert abs(infer_length(profile[i1], profile[i2]) - true_length) < 1e-4

# A source that reaches between the markers violates the premise
wide = np.where((x >= 200) & (x <= 450), 1.0, 0.0)
profile = steady_excess(x, D_eff, k_eff, wide, deep_sink)
L_wide_source = infer_length(profile[i1], profile[i2])
assert L_wide_source > L + 10

# Marker broadening: random capture events followed by symmetric migration
kT = constants.k * temperature / constants.e
D_boron = prefactor_cm2 * 1e14 * np.exp(-barrier_eV / kT)
rng = np.random.default_rng(12)
migration_length = 2.0
capture_rate = D_boron / migration_length**2
rms_formula, rms_simulated, mean_simulated = [], [], []
for depth, excess in ((x1, s1), (x2, s2)):
    position = np.full(200000, depth)
    clock = np.zeros(position.size)
    active = np.arange(position.size)
    while active.size:
        S_here = 1 + s_surface + slope * position[active]
        clock[active] += rng.exponential(1 / (capture_rate * S_here))
        active = active[clock[active] < anneal_time]
        position[active] += rng.laplace(0.0, migration_length, active.size)
    variance = 2 * D_boron * (1 + excess) * anneal_time
    assert abs(position.var() / variance - 1) < 0.02   # sampling noise
    assert abs(position.mean() - depth) < 0.15         # sampling noise
    rms_formula.append(np.sqrt(variance))
    rms_simulated.append(position.std())
    mean_simulated.append(position.mean())

# Independent reading errors: linear estimate and asymmetric interval
linear_error = (np.sqrt(2) * relative_error * s1 * s2 * (x2 - x1)
                / (s2 - s1)**2)
spread = np.exp(np.sqrt(2) * relative_error)
L_low = infer_length(s1, s2 * spread)
L_high = infer_length(s1, s2 / spread)
noise = rng.normal(0.0, relative_error, (2, 200000))
samples = infer_length(s1 * np.exp(noise[0]), s2 * np.exp(noise[1]))
quantiles = np.quantile(samples, [norm.cdf(-1), norm.cdf(1)])
assert np.allclose(quantiles, [L_low, L_high], atol=2.0)
tiny = 1e-4
small = infer_length(s1 * np.exp(tiny * noise[0]),
                     s2 * np.exp(tiny * noise[1]))
assert abs(small.std() / tiny / linear_error - 1) < 0.02

# Common calibration error: the anneal was 5 K hotter than believed
kT_hot = constants.k * (temperature + 5) / constants.e
scale = np.exp(-barrier_eV / kT + barrier_eV / kT_hot)
L_hotter = infer_length(scale * (1 + s1) - 1, scale * (1 + s2) - 1)
assert abs(L_hotter - L) < 0.1 * linear_error

# Uniform bulk sink
kappa = 1 / sink_length**2
uniform_sink = np.full(x.size, D_eff * kappa)
profile = steady_excess(x, D_eff, k_eff, buried, uniform_sink)
assert abs(infer_length_with_sink(profile[i1], profile[i2], kappa) - L) < 0.01
L_ignoring_sink = infer_length(profile[i1], profile[i2])
half_gap = (x2 - x1) / 2
mid_with_sink = (s1 + s2) / (2 * np.cosh(half_gap / sink_length))
mid_numeric = profile[imid] * (s1 + s2) / (profile[i1] + profile[i2])
assert abs(mid_with_sink - mid_numeric) < 1e-4
L_with_sink = infer_length_with_sink(s1, s2, kappa)
r = s2 / s1
dL_dkappa = ((x2**3 - r * x1**3) / (6 * (r - 1))
             + (x2 - r * x1) * (x2**2 - r * x1**2) / (2 * (r - 1)**2))
trial = 1e-9
numerical_slope = (infer_length_with_sink(s1, s2, trial) - L) / trial
assert abs(numerical_slope / dL_dkappa - 1) < 1e-3
critical_sink = brentq(
    lambda length: r * np.cosh(x1 / length) - np.cosh(x2 / length), 100, 1000)
profile = steady_excess(x, D_eff, 0.0, buried,
                        np.full(x.size, D_eff / critical_sink**2))
assert abs(profile[i2] / profile[i1] - r) < 1e-3

# Vacancies: solve both species with fast but finite mutual recombination
recombination = 0.01      # nm^-2
S_source = 1 + s_surface + slope * source_depth


def pair_equations(depth, y):
    reaction = recombination * (y[0] * y[2] - 1)
    return np.vstack((y[1], reaction, y[3], reaction / rho))


def pair_boundaries(left, right):
    return np.array([left[1] - (left[0] - 1) / L,
                     left[3] - (left[2] - 1) / L,
                     right[0] - S_source, right[2] - 1 / S_source])


mesh = np.linspace(0, source_depth, 801)
guess_S = 1 + s_surface + slope * mesh
guess = np.vstack((guess_S, np.full(mesh.size, slope),
                   1 / guess_S, -slope / guess_S**2))
pair = solve_bvp(pair_equations, pair_boundaries, mesh, guess,
                 tol=1e-6, max_nodes=20000)
assert pair.status == 0


def combined_excess(S):
    return (S - 1) + rho * (1 - 1 / S)


S_pair = pair.sol(np.array([x1, x2]))[0]
assert abs(infer_length(*combined_excess(S_pair)) - L) < 0.05
assert abs(infer_length(*(S_pair - 1)) - L) > 2
L_vacancies = infer_length(combined_excess(1 + s1), combined_excess(1 + s2))

# Start-up: source held at fixed excess, layer initially without excess
h = 2.0
nodes = np.arange(0.0, source_depth, h)
n = nodes.size
A = (np.diag(np.full(n, -2.0)) + np.diag(np.ones(n - 1), 1)
     + np.diag(np.ones(n - 1), -1)) * D_eff / h**2
A[0, 1] *= 2
A[0, 0] -= 2 * k_eff / h
drive = np.zeros(n)
drive[-1] = D_eff / h**2 * (S_source - 1)
z = brentq(lambda u: np.sin(u) + u * L / source_depth * np.cos(u),
           np.pi / 2, np.pi)
relaxation_time = source_depth**2 / (D_eff * z**2)
slowest = -1 / np.max(np.linalg.eigvals(A).real)
assert abs(slowest / relaxation_time - 1) < 1e-3
dt = 0.5
steps = int(round(anneal_time / dt))
propagator = np.linalg.inv(np.eye(n) - dt * A)
state, average = np.zeros(n), np.zeros(n)
for _ in range(steps):
    state = propagator @ (state + dt * drive)
    average += state / steps


def filling(depth):
    return depth**2 / 2 + depth**3 / (6 * L)


def average_excess(depth):
    DT = D_eff * anneal_time
    lost = filling(source_depth) / (DT * (1 + source_depth / L))
    return s_surface * ((1 + depth / L) * (1 - lost) + filling(depth) / DT)


avg1, avg2 = average_excess(x1), average_excess(x2)
assert abs(average[int(x1 / h)] - avg1) < 0.01
assert abs(average[int(x2 / h)] - avg2) < 0.01
L_startup = infer_length(avg1, avg2)
assert abs(state[int(x1 / h)] - s1) < 1e-3
assert abs(state[int(x2 / h)] - s2) < 1e-3

print(f"Marker depths: {x1:.0f}, {x2:.0f} nm")
print(f"Excess supersaturations s: {s1:.0f}, {s2:.0f} (no unit)")
print(f"Total ratios S = 1+s: {1+s1:.0f}, {1+s2:.0f} (no unit)")
print(f"Slope of s: {slope:.3f} per nm")
print(f"Surface excess s0: {s_surface:.2f} (no unit)")
print(f"Inferred L = D_I/k: {L:.2f} nm = {10*L:.0f} angstrom")
print(f"L if 20 and 40 were total ratios: {L_if_total:.2f} nm")
print(f"Allowed s2/s1: above 1, below {x2/x1:.2f}; here {r:.2f}")
print(f"Apparent L, source from 200 to 450 nm: {L_wide_source:.1f} nm")
print(f"Anneal: {temperature:.2f} K for {anneal_time:.0f} s")
print(f"Rough boron prefactor: {prefactor_cm2:.1f} cm2/s")
print(f"Rough boron barrier: {barrier_eV:.1f} eV; kT: {kT:.5f} eV")
print(f"Equilibrium boron diffusivity: {D_boron:.3e} nm2/s")
print(f"Migration length in simulation: {migration_length:.1f} nm")
print(f"RMS broadening, formula: {rms_formula[0]:.2f}, {rms_formula[1]:.2f} nm")
print(f"RMS, simulated: {rms_simulated[0]:.2f}, {rms_simulated[1]:.2f} nm")
print(f"Mean depth, sim.: {mean_simulated[0]:.2f}, {mean_simulated[1]:.2f} nm")
print(f"Independent error in each s: {100*relative_error:.0f} percent")
print(f"Linear standard error of L: {linear_error:.1f} nm")
print(f"One-sigma interval of L: {L_low:.1f} to {L_high:.1f} nm")
print(f"Sampled one-sigma interval: {quantiles[0]:.1f} to {quantiles[1]:.1f} nm")
print(f"Factor on S if anneal was 5 K hotter: {scale:.4f} (no unit)")
print(f"Corrected L if anneal was 5 K hotter: {L_hotter:.2f} nm")
print(f"Bulk sink length tried: {sink_length:.0f} nm")
print(f"L from the same data with this sink: {L_with_sink:.2f} nm")
print(f"First-order shift from this sink: {dL_dkappa*kappa:.2f} nm")
print(f"Apparent L if true L=100 nm, sink ignored: {L_ignoring_sink:.2f} nm")
print(f"Midway excess without sink: {(s1+s2)/2:.2f} (no unit)")
print(f"Midway excess with sink: {mid_with_sink:.2f} (no unit)")
print(f"Sink length implying reflecting surface: {critical_sink:.1f} nm")
print(f"Vacancy transport ratio rho, rough: {rho:.1f} (no unit)")
print(f"L with fast I-V recombination, equal surface lengths: {L_vacancies:.2f} nm")
print(f"Chosen effective diffusivity: {D_eff:.0f} nm2/s = {D_eff*1e-14:.1e} cm2/s")
print(f"Effective k for that diffusivity: {k_eff:.2f} nm/s")
print(f"Source depth: {source_depth:.0f} nm; source excess: {S_source-1:.1f}")
print(f"Relaxation root z: {z:.4f} (no unit)")
print(f"Slowest relaxation time: {relaxation_time:.2f} s")
print(f"Time-averaged excesses: {avg1:.2f}, {avg2:.2f} (no unit)")
print(f"Apparent L from time averages, true L=100 nm: {L_startup:.2f} nm")
print("all assertions hold")
```

Running it gives:

```
Marker depths: 100, 300 nm
Excess supersaturations s: 20, 40 (no unit)
Total ratios S = 1+s: 21, 41 (no unit)
Slope of s: 0.100 per nm
Surface excess s0: 10.00 (no unit)
Inferred L = D_I/k: 100.00 nm = 1000 angstrom
L if 20 and 40 were total ratios: 90.00 nm
Allowed s2/s1: above 1, below 3.00; here 2.00
Apparent L, source from 200 to 450 nm: 147.1 nm
Anneal: 1073.15 K for 600 s
Rough boron prefactor: 1.0 cm2/s
Rough boron barrier: 3.5 eV; kT: 0.09248 eV
Equilibrium boron diffusivity: 3.657e-03 nm2/s
Migration length in simulation: 2.0 nm
RMS broadening, formula: 9.60, 13.41 nm
RMS, simulated: 9.59, 13.44 nm
Mean depth, sim.: 100.05, 300.07 nm
Independent error in each s: 10 percent
Linear standard error of L: 56.6 nm
One-sigma interval of L: 53.4 to 171.6 nm
Sampled one-sigma interval: 53.4 to 172.2 nm
Factor on S if anneal was 5 K hotter: 0.8390 (no unit)
Corrected L if anneal was 5 K hotter: 98.08 nm
Bulk sink length tried: 1000 nm
L from the same data with this sink: 108.00 nm
First-order shift from this sink: 7.67 nm
Apparent L if true L=100 nm, sink ignored: 92.59 nm
Midway excess without sink: 30.00 (no unit)
Midway excess with sink: 29.85 (no unit)
Sink length implying reflecting surface: 207.8 nm
Vacancy transport ratio rho, rough: 1.0 (no unit)
L with fast I-V recombination, equal surface lengths: 109.28 nm
Chosen effective diffusivity: 1000 nm2/s = 1.0e-11 cm2/s
Effective k for that diffusivity: 10.00 nm/s
Source depth: 400 nm; source excess: 50.0
Relaxation root z: 2.5704 (no unit)
Slowest relaxation time: 24.22 s
Time-averaged excesses: 18.87, 39.01 (no unit)
Apparent L from time averages, true L=100 nm: 87.31 nm
all assertions hold
```
